PROBLEM

Water vapour (1) diffuses through nitrogen (2) in an array of identical high-aspect-ratio ALD trenches, modelled as long circular channels open to gas at both ends. Find the steady H₂O flux N₁ per unit wafer area, positive along the depth z.

Premises: ideal gas, uniform T and p, fully diffuse wall reflection, saturated walls without net uptake, and no surface diffusion.

Data: T = 500 K, p = 100 kPa, diameter d = 100 nm, layer thickness L = 10 μm, m₁ = 18.015 amu, m₂ = 28.014 amu. The mole fraction x₁ is x₀ = 0.1 at z = 0 and zero at z = L.
Assumed model parameters: D₁₂ = 0.6 cm²/s at this T and p, porosity ε = 0.3 (open fraction of a plane parallel to the wafer), tortuosity τ = 1.2 (squared ratio of channel length to L).

Abbreviations: f = ε/τ, a = 1 − √(m₁/m₂), β = D₁₂/D₁K. For a long circular channel D_iK = (d/3)√(8kT/(πm_i)), so D₁K = 0.256 cm²/s and β = 2.35.

ATTEMPT (WRONG)

(A1) N₁ refers to wafer area, so D₁₂ becomes fD₁₂:
(x₂N₁ − x₁N₂)/(fD₁₂) + N₁/D₁K = −(p/kT) dx₁/dz
(A2) With Graham's relation N₂ = −√(m₁/m₂) N₁:
N₁[(1 − ax₁)/(fD₁₂) + 1/D₁K] = −(p/kT) dx₁/dz
(A3) Integration over the thickness:
N₁ = [f p D₁₂/(a kT L)] ln[(1 + fβ)/(1 − ax₀ + fβ)]
Wrong answer: N₁ = 1.38 × 10²⁰ cm⁻² s⁻¹.

SYMPTOM

Let D₁₂ → ∞, so that wall collisions alone resist the flow. Then (A2) gives N₁ = pD₁Kx₀/(kTL), without ε. Closing half the trenches would leave the flux per wafer area unchanged, whereas it must halve.
Graham's ratio does not reveal the slip, because it depends on D₁K/D₂K alone.

FAULTY LINE

(A1): the factor f is applied to D₁₂ but not to D₁K.

CORRECTION

Treat the wall as fixed giant molecules. Along the axis s of one trench, with fluxes J_i per channel cross-section, viscosity μ and permeability B₀:
Σ_j (x_jJ_i − x_iJ_j)/D_ij + J_i/D_iK = −(1/kT) dp_i/ds − [x_iB₀p/(μD_iKkT)] dp/ds

Uniform p removes the last term. Summing over i cancels the mutual friction and leaves J₁/D₁K + J₂/D₂K = 0. Since D_iK ∝ 1/√m_i,
N₁/N₂ = J₁/J₂ = −√(m₂/m₁) at any Knudsen number within the model.

Now convert to wafer area. The path is longer than the depth by √τ, so d/ds = (1/√τ) d/dz. The flux component along z, averaged over the wafer, is N_i = εJ_i/√τ. Substituting both and multiplying by √τ:
(τ/ε)[(x₂N₁ − x₁N₂)/D₁₂ + N₁/D₁K] = −(p/kT) dx₁/dz
The factor τ/ε multiplies both resistances. With Graham's relation,
N₁[(1 − ax₁)/D₁₂ + 1/D₁K] = −f(p/kT) dx₁/dz
N₁ = [f p D₁₂/(a kT L)] ln[(1 + β)/(1 − ax₀ + β)]
Correct answer: N₁ = 6.51 × 10¹⁹ cm⁻² s⁻¹.

Bosanquet limit: for labelled but otherwise identical molecules a = 0, and the effective diffusivity is fD with 1/D = 1/D₁₁ + 1/D_K.

SIZE OF THE ERROR

The attempt overstates the flux by a factor of 2.12. As β → ∞ at fixed f, this factor tends to τ/ε = 4.00; as β → 0 it tends to 1.